# Kinetic roughening with conserved diffusion noise below two substrate dimensions: test program

```python
"""
Result under test: a height h(x,t) over a d-dimensional substrate, 0 < d < 2, with
    dh/dt = -K lap(lap h) + eta,   <eta eta'> = -2 Dc lap delta(x-x') delta(t-t'),
starts flat, roughens as width ~ t^((2-d)/8) and saturates as width ~ L^((2-d)/2).
K  : smoothing coefficient (length^4/time)
Dc : strength of conserved noise (length^(d+4)/time)
D0 : strength of non-conserved (shot) noise, <eta eta'> = 2 D0 delta delta
L  : system size;  width^2 : mean square height about the mean
The case d = 1 is a step edge whose atoms hop along the edge only.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.special import gamma


def growth_width2(d, K, Dc, t):
    """Derived growth law of the mean square width."""
    shell = 2 / ((4 * np.pi) ** (d / 2) * gamma(d / 2))
    return (Dc / K * shell * gamma((2 + d) / 4) / (2 - d)
            * (2 * K * t) ** ((2 - d) / 4))


def lag_width2(K, Dc, t):
    """Derived <[h(t)-h(0)]^2> of an equilibrated edge, d = 1."""
    return 2 * Dc / (np.pi * K) * gamma(0.75) * (K * t) ** 0.25


def shot_width2(K, D0, t):
    """Derived mean square height caused by shot noise, infinite edge, d = 1."""
    return D0 / (np.pi * K) * gamma(0.25) / 3 * (2 * K * t) ** 0.75


def ring_laplacian(n):
    eye = np.eye(n)
    return np.roll(eye, 1, axis=0) + np.roll(eye, -1, axis=0) - 2 * eye


def propagate_covariance(damping, noise, dt, doublings):
    """Height covariance of a linear Langevin equation from a flat start.
    Returns the final matrix and the variance at times dt * 2**m."""
    nodes, weights = np.polynomial.legendre.leggauss(10)
    cov = np.zeros_like(noise)
    for x, w in zip(nodes, weights):
        step = expm(-damping * dt * (x + 1) / 2)
        cov += w * dt / 2 * step @ noise @ step.T
    prop = expm(-damping * dt)
    variances = [np.trace(cov) / len(cov)]
    for _ in range(doublings):
        cov = cov + prop @ cov @ prop.T
        prop = prop @ prop
        variances.append(np.trace(cov) / len(cov))
    return cov, np.array(variances)


# ---- growth in d = 1 from the real-space Langevin equation -------------------
K_t, Dc_t, D0_t, dt0 = 0.7, 1.3, 0.4, 0.05
n_big = 256
lap = ring_laplacian(n_big)
damp = K_t * lap @ lap
_, var_c = propagate_covariance(damp, -2 * Dc_t * lap, dt0, 17)
t_late = dt0 * 2 ** 17
ratio_growth = var_c[17] / growth_width2(1, K_t, Dc_t, t_late)
beta_lattice = np.log(var_c[17] / var_c[14]) / (2 * np.log(8))
# tolerances cover the lattice correction, of relative size 0.1/sqrt(2 K t)
assert abs(ratio_growth - 1) < 0.003
assert abs(beta_lattice - 1 / 8) < 0.002

_, var_s = propagate_covariance(damp, 2 * D0_t * np.eye(n_big), dt0, 17)
ratio_shot = var_s[17] / shot_width2(K_t, D0_t, t_late)
assert abs(ratio_shot - 1) < 0.005

# ---- equilibrated edge: lagged displacement ----------------------------------
boltzmann_big = np.linalg.pinv(-lap, rcond=1e-10) * Dc_t / K_t
t_lag = 1.0e4
decay = expm(-damp * t_lag)
lagged = 2 * np.trace(boltzmann_big - decay @ boltzmann_big) / n_big
ratio_lag = lagged / lag_width2(K_t, Dc_t, t_lag)
assert abs(ratio_lag - 1) < 0.003

# ---- saturation in d = 1 and comparison with the Boltzmann covariance --------
sat = {}
for n in (16, 32, 64):
    lap_n = ring_laplacian(n)
    cov_n, var_n = propagate_covariance(K_t * lap_n @ lap_n,
                                        -2 * Dc_t * lap_n, dt0, 24)
    sat[n] = var_n[-1]
    assert abs(sat[n] / (Dc_t * n / (12 * K_t)) - 1) < 1.5 / n ** 2
alpha_lattice = np.log(sat[64] / sat[32]) / (2 * np.log(2))
assert abs(alpha_lattice - 0.5) < 0.002
sep = np.arange(64)
difference2 = 2 * (cov_n[0, 0] - cov_n[0])
assert np.allclose(difference2, Dc_t / K_t * sep * (1 - sep / 64), atol=1e-5)
# energy = stiffness/2 * sum of squared slopes, stiffness/kT = K/Dc
boltzmann = np.linalg.pinv(-(K_t / Dc_t) * lap_n, rcond=1e-10)
assert np.allclose(cov_n, boltzmann, atol=1e-5)


# ---- other dimensions below two: radial quadrature in y = ln k ---------------
def radial_width2(d, t, k_min=None):
    shell = 2 / ((4 * np.pi) ** (d / 2) * gamma(d / 2))

    def integrand(y):
        return -np.exp((d - 2) * y) * np.expm1(-2 * K_t * t * np.exp(4 * y))
    low = -30.0 if k_min is None else np.log(k_min)
    mid = low + 10 if k_min is not None else 0.0
    total = (quad(integrand, low, mid, limit=400)[0]
             + quad(integrand, mid, 80.0, limit=400)[0])
    return Dc_t / K_t * shell * total


radial_exponents = {}
for d in (0.5, 1.0, 1.5):
    early, late = radial_width2(d, 3.0), radial_width2(d, 300.0)
    assert abs(late / growth_width2(d, K_t, Dc_t, 300.0) - 1) < 1e-5
    beta_d = np.log(late / early) / (2 * np.log(100))
    small = radial_width2(d, 1e12, 2 * np.pi / 50)
    large = radial_width2(d, 1e12, 2 * np.pi / 500)
    alpha_d = np.log(large / small) / (2 * np.log(10))
    assert abs(beta_d - (2 - d) / 8) < 1e-5
    assert abs(alpha_d - (2 - d) / 2) < 1e-5
    radial_exponents[d] = (alpha_d, beta_d)

# ---- two dimensions: logarithmic growth from an explicit lattice sum ---------
q = 2 * np.pi * np.arange(256) / 256
q2 = 4 - 2 * np.cos(q)[:, None] - 2 * np.cos(q)[None, :]
q2[0, 0] = 1.0


def square_lattice_width2(t):
    modes = Dc_t / (K_t * q2) * -np.expm1(-2 * K_t * q2 ** 2 * t)
    modes[0, 0] = 0.0
    return modes.mean()


log_gain = square_lattice_width2(1600.0) - square_lattice_width2(100.0)
ratio_log = log_gain / (Dc_t / (8 * np.pi * K_t) * np.log(16))
assert abs(ratio_log - 1) < 0.02

# ---- atomistic edge: atoms hop to neighbouring sites, no Langevin equation ---
# Energy = kink energy * sum |slope|. An atom leaves a site with the rate
# exp(-(energy to remove it)/kT) in each direction; this obeys detailed balance
# and has mean hop rate 1 per site and direction. Lattice spacings are 1.
rng = np.random.default_rng(12345)
kink_over_kT = 1.0
sites, copies, dt_mc = 48, 300, 1 / 32
boltz = np.exp(-kink_over_kT)
slope = (rng.geometric(1 - boltz, (sites, copies))
         - rng.geometric(1 - boltz, (sites, copies))).astype(np.int16)
slope_var = 1 / (2 * np.sinh(kink_over_kT / 2) ** 2)
ratio_slope = np.mean(slope.astype(float) ** 2) / slope_var
assert abs(ratio_slope - 1) < 0.08      # sampling error of a few per cent
prob = dt_mc * np.exp(-kink_over_kT * np.array([-2.0, 0.0, 2.0]))
passed = np.zeros((sites, copies), dtype=np.int32)   # net hops over each bond
bonds = [(np.arange(s, sites, 3), (np.arange(s, sites, 3) - 1) % sites,
          (np.arange(s, sites, 3) + 1) % sites) for s in range(3)]
snapshots, hop_count = [np.zeros((sites, copies))], 0
steps_per_shot, shots = 16 * 32, 16
for shot in range(shots):
    for step in range(steps_per_shot):
        for here, left, right in bonds:
            s_l, s_c, s_r = slope[left], slope[here], slope[right]
            go_right = prob[(s_l < 1).astype(np.int8) + (s_c >= 0)]
            go_left = prob[(s_c < 1).astype(np.int8) + (s_r >= 0)]
            r = rng.random(s_c.shape)
            move = (r < go_right).astype(np.int16) - (r > 1 - go_left)
            slope[left] = s_l - move
            slope[here] = s_c + 2 * move
            slope[right] = s_r - move
            passed[here] += move
            if step == 0:
                hop_count += np.count_nonzero(move)
    snapshots.append((np.roll(passed, 1, axis=0) - passed).astype(float))
hop_rate = hop_count / (shots * dt_mc * sites * copies) / 2


def measured_lag(m):
    return np.mean([np.mean((snapshots[i + m] - snapshots[i]) ** 2)
                    for i in range(shots + 1 - m)])


g_short, g_long = measured_lag(1), measured_lag(8)
ratio_atoms = g_long / lag_width2(1 / slope_var, 1.0, 128.0)
beta_atoms = np.log(g_long / g_short) / (2 * np.log(8))
# tolerances: sampling noise, finite time step and short correlation length
assert abs(hop_rate - 1) < 0.1
assert abs(ratio_atoms - 1) < 0.10
assert abs(beta_atoms - 1 / 8) < 0.02

# ---- worked example: silver step edge, lengths in nm, energies in eV ---------
temperature = 300.0
kT = constants.k * temperature / constants.e
a_par, a_perp = 0.289, 0.250
kink_energy, hop_nu = 0.10, 1.0e5
edge_length, terrace = 1000.0, 100.0
area = a_par * a_perp


def edge_parameters(kink):
    b2 = a_perp ** 2 / (2 * np.sinh(kink / (2 * kT)) ** 2)
    noise = area ** 2 * a_par * hop_nu
    stiff = kT * a_par / b2
    return b2, stiff, noise, noise * stiff / kT


b2, stiffness, Dc, K = edge_parameters(kink_energy)
z_kink = np.exp(-kink_energy / kT)
kink_spacing = a_par * (1 + z_kink) / (2 * z_kink)
sat_width2 = Dc * edge_length / (12 * K)
t_cross = (np.pi * edge_length / (12 * gamma(0.75))) ** 4 / (2 * K)


def finite_edge_width2(t):
    k = 2 * np.pi * np.arange(1, 200001) / edge_length
    return 2 / edge_length * np.sum(Dc / (K * k ** 2)
                                    * -np.expm1(-2 * K * k ** 4 * t))


def exchange_width2(t, D0):
    """Mean square width of an infinite edge with edge hopping and thermal
    exchange with the terraces, if atoms arrive at places unrelated to
    where others left."""
    def integrand(y):
        k2 = np.exp(2 * y)
        return -np.exp(-y) * np.expm1(-2 * K * (k2 + D0 / Dc) * k2 * t)
    return Dc / (np.pi * K) * (quad(integrand, -30, -4, limit=400)[0]
                               + quad(integrand, -4, 40, limit=400)[0])


t_end = 1000.0
w2_end = growth_width2(1, K, Dc, t_end)
xi_end = (2 * K * t_end) ** 0.25
assert abs(exchange_width2(t_end, 0.0) / w2_end - 1) < 1e-4
extra_barrier = 0.35
D0_exchange = area ** 2 * hop_nu * np.exp(-extra_barrier / kT) / a_par
exchange_ratio = exchange_width2(t_end, D0_exchange) / w2_end
flux = 0.01
# Shot noise only. If the edge captures atoms mainly from one side, deposition
# also drives a meander instability, which can soon far exceed the shot noise.
arrival = flux * terrace / a_perp
D0_flux = area ** 2 * arrival / (2 * a_par)
t_shot = (3 * gamma(0.75) * Dc / (gamma(0.25) * D0_flux)) ** 2 / (2 * K)
assert abs(shot_width2(K, D0_flux, t_shot)
           / growth_width2(1, K, Dc, t_shot) - 1) < 1e-9
_, _, Dc_hi, K_hi = edge_parameters(kink_energy + 0.01)
kink_ratio = np.sqrt(growth_width2(1, K_hi, Dc_hi, t_end) / w2_end)

print("TESTS")
print(f"d=1 lattice Langevin: growth exponent {beta_lattice:.4f}")
print(f"d=1 lattice Langevin: roughness exponent {alpha_lattice:.4f}")
print(f"d=1 width^2, lattice / growth law: {ratio_growth:.4f}")
print(f"d=1 lagged displacement^2, lattice / law: {ratio_lag:.4f}")
print(f"d=1 shot-noise height^2, lattice / law: {ratio_shot:.4f}")
for d, (al, be) in radial_exponents.items():
    print(f"d={d}: quadrature roughness {al:.4f}, growth {be:.4f}")
print(f"d=2 logarithmic gain, lattice / law: {ratio_log:.4f}")
print(f"hopping atoms: kink energy / kT = {kink_over_kT:.1f}")
print(f"hopping atoms: mean hop rate / expected {hop_rate:.3f}")
print(f"hopping atoms: growth exponent {beta_atoms:.3f}")
print(f"hopping atoms: displacement^2 / law {ratio_atoms:.3f}")
print("EXAMPLE INPUTS (rough)")
print(f"temperature {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"site spacing {a_par:.3f} nm, row depth {a_perp:.3f} nm")
print(f"kink energy {kink_energy:.2f} eV")
print(f"hop rate per site and direction {hop_nu:.1e} 1/s")
print(f"edge length {edge_length:.0f} nm, terrace {terrace:.0f} nm")
print("EXAMPLE RESULTS")
print(f"slope variance parameter b^2 = {b2:.5f} nm^2")
print(f"stiffness = {stiffness:.3f} eV/nm")
print(f"Dc = {Dc:.1f} nm^5/s = {Dc * 1e-45:.3e} m^5/s")
print(f"K = {K:.4e} nm^4/s = {K * 1e-36:.3e} m^4/s")
print(f"Dc/K = {Dc / K:.5f} nm")
for t in (10.0, 100.0, 1000.0):
    w2 = growth_width2(1, K, Dc, t)
    print(f"t={t:.0f} s: width^2 {w2:.4f} nm^2, width {np.sqrt(w2):.3f} nm, "
          f"(2Kt)^(1/4) {(2 * K * t) ** 0.25:.1f} nm")
print(f"equilibrated edge, lag 100 s: rms displacement "
      f"{np.sqrt(lag_width2(K, Dc, 100.0)):.3f} nm")
print(f"saturated width = {np.sqrt(sat_width2):.3f} nm")
print(f"crossover time = {t_cross:.3e} s = {t_cross / 3600:.1f} h")
print(f"width^2 at crossover / saturated: "
      f"{finite_edge_width2(t_cross) / sat_width2:.3f}")
print("NEGLECTED EFFECTS")
print(f"mean kink spacing = {kink_spacing:.2f} nm")
print(f"(2Kt)^(1/4) equals kink spacing at "
      f"{kink_spacing ** 4 / (2 * K):.3f} s")
print(f"finite edge at 1000 s: width^2 / law "
      f"{finite_edge_width2(t_end) / w2_end:.4f}")
print(f"width / (2Kt)^(1/4) at 1000 s = {np.sqrt(w2_end) / xi_end:.4f}")
print(f"width / terrace at 1000 s = {np.sqrt(w2_end) / terrace:.4f}")
print(f"terrace exchange, uncorrelated arrivals: assumed extra barrier {extra_barrier:.2f} eV")
print(f"exchange: crossover wavelength "
      f"{2 * np.pi * np.sqrt(Dc / D0_exchange):.0f} nm")
print(f"exchange, infinite edge at 1000 s: width^2 / law {exchange_ratio:.4f}")
print(f"deposition left on, meander instability left out: {flux:.2f} monolayer/s, "
      f"{arrival:.2f} atoms/s per edge site")
print(f"shot-noise strength D0 = {D0_flux:.4f} nm^3/s")
print(f"infinite edge: shot / conserved width^2 at 1000 s = "
      f"{shot_width2(K, D0_flux, t_end) / w2_end:.3f}")
print(f"infinite edge: shot-noise width equals conserved-noise width at {t_shot:.0f} s")
print(f"kink energy +0.01 eV: width changes by factor {kink_ratio:.3f}")
print("no test failed")
```

Printed output:

```
TESTS
d=1 lattice Langevin: growth exponent 0.1254
d=1 lattice Langevin: roughness exponent 0.5005
d=1 width^2, lattice / growth law: 0.9990
d=1 lagged displacement^2, lattice / law: 0.9989
d=1 shot-noise height^2, lattice / law: 1.0013
d=0.5: quadrature roughness 0.7500, growth 0.1875
d=1.0: quadrature roughness 0.5000, growth 0.1250
d=1.5: quadrature roughness 0.2500, growth 0.0625
d=2 logarithmic gain, lattice / law: 1.0051
hopping atoms: kink energy / kT = 1.0
hopping atoms: mean hop rate / expected 0.995
hopping atoms: growth exponent 0.135
hopping atoms: displacement^2 / law 1.013
EXAMPLE INPUTS (rough)
temperature 300 K, kT = 0.02585 eV
site spacing 0.289 nm, row depth 0.250 nm
kink energy 0.10 eV
hop rate per site and direction 1.0e+05 1/s
edge length 1000 nm, terrace 100 nm
EXAMPLE RESULTS
slope variance parameter b^2 = 0.00272 nm^2
stiffness = 2.742 eV/nm
Dc = 150.9 nm^5/s = 1.509e-43 m^5/s
K = 1.6001e+04 nm^4/s = 1.600e-32 m^4/s
Dc/K = 0.00943 nm
t=10 s: width^2 0.0875 nm^2, width 0.296 nm, (2Kt)^(1/4) 23.8 nm
t=100 s: width^2 0.1555 nm^2, width 0.394 nm, (2Kt)^(1/4) 42.3 nm
t=1000 s: width^2 0.2766 nm^2, width 0.526 nm, (2Kt)^(1/4) 75.2 nm
equilibrated edge, lag 100 s: rms displacement 0.511 nm
saturated width = 0.886 nm
crossover time = 6.510e+04 s = 18.1 h
width^2 at crossover / saturated: 0.976
NEGLECTED EFFECTS
mean kink spacing = 7.06 nm
(2Kt)^(1/4) equals kink spacing at 0.078 s
finite edge at 1000 s: width^2 / law 0.9999
width / (2Kt)^(1/4) at 1000 s = 0.0070
width / terrace at 1000 s = 0.0053
terrace exchange, uncorrelated arrivals: assumed extra barrier 0.35 eV
exchange: crossover wavelength 1581 nm
exchange, infinite edge at 1000 s: width^2 / law 1.0651
deposition left on, meander instability left out: 0.01 monolayer/s, 4.00 atoms/s per edge site
shot-noise strength D0 = 0.0361 nm^3/s
infinite edge: shot / conserved width^2 at 1000 s = 1.336
infinite edge: shot-noise width equals conserved-noise width at 560 s
kink energy +0.01 eV: width changes by factor 0.861
no test failed
```
